# Largest bundle in a drying array of silicon fins

## Problem

A long, regular array of parallel silicon fins is wetted by acetone and dried. Each fin is a plate clamped at its foot.

| Quantity | Symbol | Value | Status |
|---|---|---|---|
| fin thickness | $t$ | 20 nm | given |
| clear gap between fins | $d$ | 20 nm | given |
| fin height | $L$ | 1200 nm | given |
| plate modulus | $E'=E/(1-\nu^2)$ | 150 GPa | assumed |
| surface tension of the liquid | $\gamma$ | 0.025 N/m | assumed |
| cosine of the contact angle | $\cos\theta$ | 0.9 | assumed |

Here $E$ is Young's modulus and $\nu$ is Poisson's ratio. The results belong to the model with these assumed parameters.

Find:

- (a) the height $L_2$ above which two fins can be held together;
- (b) the height $L_N$ needed to join $N$ fins by repeated merging of equal bundles;
- (c) the largest bundle in this array;
- (d) the surface tension, or else the gap, at which no pair is held.

## Premises and conventions

- All energies are per unit length along the fins. Height $z$ is measured from the foot.
- Bending is linear: slopes are small. Gravity is left out.
- Neighbouring bundles of equal size merge in pairs, so $N=2,4,8,\dots$
- Joined fins slide freely along each other. The film between them transmits no shear.
- Last stage of drying: liquid remains as films between joined faces, and the faces below a joint are dry. Film thickness and the area of the film edges are set to zero.
- The draining liquid brings neighbours together. A merger counts as held if its energy has a minimum with a joined part of positive length.

## Solution

### (a) Two fins

**Bending energy.** Let the joined part begin at height $x$. By mirror symmetry it stands upright. Each fin therefore has displacement $\delta=d/2$ and zero slope at $z=x$, and zero displacement and slope at $z=0$.

No load acts between foot and joint, so the fourth derivative of the displacement vanishes. The cubic that meets the four end conditions is

$$s(z)=\delta\left[3\left(\frac{z}{x}\right)^2-2\left(\frac{z}{x}\right)^3\right].$$

With bending stiffness $D=E't^3/12$, one fin stores

$$\frac D2\int_0^x (s'')^2\,dz=\frac{6D\delta^2}{x^3}.$$

Two fins with $\delta=d/2$ store $3Dd^2/x^3$.

**Film energy.** Wetting two dry faces changes the surface energy by $2(\gamma_{SL}-\gamma_{SV})$ per unit area of film. Here $\gamma_{SL}$ and $\gamma_{SV}$ are the solid–liquid and solid–vapour surface energies. Young's law turns this into $-2\Gamma$, with $\Gamma=\gamma\cos\theta$.

**Total**, relative to separate, dry, straight fins:

$$U_2(x)=\frac{3Dd^2}{x^3}-2\Gamma(L-x).$$

**Equilibrium.**

$$\frac{dU_2}{dx}=-\frac{9Dd^2}{x^4}+2\Gamma=0
\quad\Rightarrow\quad
x=L_2=\left(\frac{9Dd^2}{2\Gamma}\right)^{1/4}.$$

The second derivative, $36Dd^2/x^5$, is positive, so this is a minimum. A joined part of positive length requires $L>L_2$. For $L\le L_2$ the energy falls as $x$ rises towards $L$: the joint runs to the tips and the pair opens.

**Numbers.**

- $D=E't^3/12$ = (150 GPa)(20 nm)³/12 = 1.00 × 10⁻¹³ J, where 1 J = 1 Pa m³.
- $\Gamma=\gamma\cos\theta$ = (0.025 N/m)(0.9) = 0.0225 N/m.
- $L_2^4=9Dd^2/(2\Gamma)$ = 8.00 × 10⁻²⁷ m⁴. Units: J m²/(N/m) = m⁴.
- $L_2$ = **299 nm**.

### (b) Two bundles of $n=N/2$ fins

**Distance to close.** The feet have pitch $t+d$, so the centres of neighbouring bundles are $n(t+d)$ apart. A joined bundle has thickness $nt$. When two such bundles touch, their centres are $nt$ apart. The distance closed is

$$n(t+d)-nt=nd,$$

and each bundle moves by $nd/2$.

**Stiffness.** Write the displacement of fin $i$ in one bundle as $m(z)+r_i(z)$. The mean displacement is $m$, and $\sum_i r_i=0$. Then

$$\frac D2\sum_{i=1}^{n}\int (m''+r_i'')^2dz
=\frac{nD}{2}\int (m'')^2dz+\frac D2\sum_{i=1}^{n}\int (r_i'')^2dz,$$

because the cross term contains $\sum_i r_i''=0$. Two consequences:

- The mean motion sees the stiffness $nD$. Free sliding enters here: each fin bends about its own midplane.
- The energy of the earlier mergers, held in the $r_i$, is unchanged. Their joints stay where they were.

**Energy of the new merger.** The mean displacement obeys the same end conditions as a single fin. The merger adds one film, between the two facing outer fins. Hence $D\to nD$ and $d\to nd$, while $\Gamma$ stays:

$$U_N(x)=\frac{3(nD)(nd)^2}{x^3}-2\Gamma(L-x)
=\frac{3n^3Dd^2}{x^3}-2\Gamma(L-x).$$

Setting $dU_N/dx=0$ gives $x^4=9n^3Dd^2/(2\Gamma)=n^3L_2^4$, so

$$\boxed{L_N=L_2\left(\frac N2\right)^{3/4}}$$

Of the exponent $3$ in $n^3$, one power comes from stiffness and two from the squared distance. The fourth root then gives $3/4$.

**Order of the joints.** $L_N$ grows with $N$, so each new joint lies above the earlier ones. At the new joint both bundles are already compact, as the distance $nd$ requires.

### (c) Largest bundle

A merger into $N$ fins is held if $L_N<L$. Solving for $N$:

$$\boxed{N<N^*=2\left(\frac{L}{L_2}\right)^{4/3}}$$

**Numbers.** $L/L_2$ = (1200 nm)/(299 nm) = 4.01, so $N^*$ = 12.8.

Pairwise merging reaches powers of two. The largest power of two below $N^*$ is 8.

| $N$ | $n=N/2$ | distance closed $nd$ (nm) | $L_N$ (nm) | held at height $L$? |
|---|---|---|---|---|
| 2 | 1 | 20 | 299 | yes |
| 4 | 2 | 40 | 503 | yes |
| 8 | 4 | 80 | 846 | yes |
| 16 | 8 | 160 | 1420 | no |

**Result: bundles of 8 fins.** Their joined tops are $8t$ = 160 nm thick, and the clear distance between neighbouring tops is $8d$ = 160 nm.

**Energy check.** At equilibrium $3n^3Dd^2/L_N^3=2\Gamma L_N/3$. Inserting this in $U_N$ gives

$$U_N(L_N)=2\Gamma\left(\frac{4L_N}{3}-L\right).$$

For $N=8$ this is −3.25 × 10⁻⁹ J/m. It is negative, so the last merger also lowers the energy relative to two separate bundles of 4. The mergers into 2 and 4 have smaller $L_N$, so they lower the energy too.

**Slope check.** The cubic $s(z)$ is steepest at $z=x/2$, with slope $3\delta/(2x)$. A merger with $\delta=nd/2$ contributes at most $3nd/(4L_N)$. An outermost fin of the bundle takes part in three mergers, so its slope is at most

$$\frac{3d}{4}\left(\frac1{L_2}+\frac2{L_4}+\frac4{L_8}\right),$$

which is 0.181. Its square is 0.0327, small against 1, as linear bending requires.

### (d) Preventing the first merger

No pair is held if $L_2\ge L$. Without pairs the hierarchy does not start. Change one quantity and keep the others.

**Lower surface tension.** At fixed $\cos\theta$, $L_2\propto\gamma^{-1/4}$. The condition becomes

$$\gamma\le\gamma_{\max}=\gamma\left(\frac{L_2}{L}\right)^4=\frac{9Dd^2}{2L^4\cos\theta},$$

where $\gamma$ and $L_2$ in the middle expression are the original values. This gives $\gamma_{\max}$ = **9.65 × 10⁻⁵ N/m**.

**Wider gap.** $L_2\propto d^{1/2}$. The condition becomes

$$d\ge d_{\min}=d\left(\frac{L}{L_2}\right)^2=L^2\sqrt{\frac{2\Gamma}{9D}},$$

where $d$ and $L_2$ in the middle expression are the original values. This gives $d_{\min}$ = **322 nm**. The steepest slope of a pair at this threshold is $3d_{\min}/(4L)$ = 0.201, with square 0.0405.

## Answers

- (a) $L_2$ = 299 nm.
- (b) $L_N=L_2(N/2)^{3/4}$.
- (c) $N^*$ = 12.8; pairwise merging stops at 8 fins.
- (d) No pair is held for $\gamma\le$ 9.65 × 10⁻⁵ N/m at the original gap, or for $d\ge$ 322 nm at the original surface tension.